# Shared-Site Occupations of Vacancies and Substitutional Impurities

A defect calculation delivers formation energies, and a decision follows: may each energy be turned into a concentration by its own Boltzmann factor, or must all species on the sublattice be treated together? Independent factors can place more defects on a sublattice than it has sites. The shared treatment prevents this, and a single number, the sum of the Boltzmann weights, tells when it matters. Even for defects that do not interact, independence also depends on what fixes the Fermi level and what fixes the chemical potential of the host atoms.

## The energy of one substitution

Consider $N$ equivalent sites. Each holds a host atom $h$, a vacancy, or one impurity atom. Vacancies and impurities are labelled by $i$, and species $i$ may carry charge $qe$, with $q$ an integer and $e>0$. Defects on different sites do not interact. Reservoirs fix the temperature $T$, the host potential $\mu_h$, the impurity potentials $\mu_i$ and the Fermi level $E_F$.

Let $\Delta E_{iq}$ be the free energy of the crystal with one defect minus that of the perfect crystal with the same number of sites. It contains relaxation and vibrations, but neither reservoir terms nor the entropy of choosing a site. Making the defect changes the particle numbers in the crystal by

$$
\Delta n_h=-1,\qquad \Delta n_i=+1,\qquad \Delta n_e=-q. \tag{1}
$$

The last sign holds because a positive defect has lost electrons. The reservoirs contribute minus each potential times the number of particles supplied, so the formation free energy is

$$
\begin{aligned}
g_{iq}&=\Delta E_{iq}-\mu_h(-1)-\mu_i(+1)-E_F(-q)\\
&=\Delta E_{iq}+\mu_h-\mu_i+qE_F .
\end{aligned} \tag{2}
$$

For a vacancy no atom is inserted, and $\mu_i=0$. The energies of charged defects and $E_F$ must share one zero; below, $E_F$ is measured from the valence-band edge.

If charge state $q$ has $w_{iq}$ internal states of equal energy, such as spin states, the weight of species $i$ is

$$
a_i=\sum_q w_{iq}e^{-g_{iq}/kT},\qquad A=\sum_i a_i . \tag{3}
$$

## Occupations from the grand sum

Without interactions, the weight of a configuration is a product of one factor per site: $1$ for a host atom and $a_i$ for species $i$, summed over its internal states. The sites are summed independently, so

$$
\Xi=\Xi_0\Big(1+\sum_i a_i\Big)^N=\Xi_0(1+A)^N , \tag{4}
$$

where $\Xi_0$ belongs to the perfect crystal. A configuration with $n_i$ defects of species $i$ contains $a_i^{n_i}$, and $a_i\,\partial/\partial a_i$ multiplies this term by $n_i$. Therefore

$$
\langle n_i\rangle=a_i\frac{\partial\ln\Xi}{\partial a_i}
=\frac{Na_i}{1+A}. \tag{5}
$$

Dividing by $N$ gives the site fractions, and the host takes the remainder:

$$
x_i=\frac{a_i}{1+A},\qquad
x_h=1-\frac{A}{1+A}=\frac1{1+A}. \tag{6}
$$

The ratio $x_i/x_h=a_i$ is a plain Boltzmann weight at any concentration. Competition enters through the number of host-occupied sites. Within one species the denominator cancels, and the share of charge state $q$ is $w_{iq}e^{-g_{iq}/kT}/a_i$.

Equation (6) was tested by summing all configurations of six sites at $kT=0.2$ eV. The formation energies were 0.30 eV for a neutral vacancy, 0.20 eV for a negative vacancy with two internal states, 0.15 eV for an acceptor and 0.40 eV for a donor. These give $A\approx1.57$, far from dilute. The largest difference in any $x_i$ was $6\times10^{-16}$.

## The same result from the number of arrangements

A second route shows where the denominator comes from. At fixed $N$, the logarithm of the total weight of all arrangements with given numbers $n_i$ is

$$
L=\ln\frac{N!}{n_h!\prod_i n_i!}+\sum_i n_i\ln a_i,
\qquad n_h=N-\sum_i n_i . \tag{7}
$$

For large numbers, $d\ln n!/dn\approx\ln n$. Raising $n_i$ by one lowers $n_h$ by one, so

$$
\frac{\partial L}{\partial n_i}=\ln n_h-\ln n_i+\ln a_i=0
\quad\Rightarrow\quad n_i=a_in_h . \tag{8}
$$

Summing over all occupants gives $N=n_h(1+A)$, which returns equation (6). The stationary point is a maximum, because for any changes $\delta n_i$ the second variation is

$$
\delta^2L=-\sum_i\frac{(\delta n_i)^2}{n_i}-\frac{\big(\sum_i\delta n_i\big)^2}{n_h}<0 .
$$

The denominator thus records that each defect uses up a site that a host atom held.

## Competition and charge

At fixed $E_F$ and $\mu_h$, equation (3) gives $\partial a_i/\partial\mu_j=\delta_{ij}a_i/kT$, where $\delta_{ij}$ is one for $i=j$ and zero otherwise. Differentiating equation (6),

$$
\begin{aligned}
\frac{\partial x_i}{\partial\mu_j}
&=\frac1{kT}\left[\frac{\delta_{ij}a_i}{1+A}-\frac{a_ia_j}{(1+A)^2}\right]\\
&=\frac{x_i(\delta_{ij}-x_j)}{kT}.
\end{aligned} \tag{9}
$$

For $i\ne j$ the response is negative: a richer supply of one impurity displaces the others. The relative response is $\partial\ln x_i/\partial\mu_j=-x_j/kT$, which is small when species $j$ is dilute, however rare species $i$ may be.

The Fermi level acts differently. Differentiating $\ln a_i$ brings down $-q/kT$ for each charge state, weighted by its share:

$$
\frac{\partial}{\partial E_F}\ln\frac{x_i}{x_h}
=\frac{\partial\ln a_i}{\partial E_F}
=-\frac{\langle q\rangle_i}{kT}. \tag{10}
$$

For a species with nonzero mean charge this response does not vanish in the dilute limit; for a neutral species it is zero.

The charge-transition level $\varepsilon(q/q')$ is the Fermi level at which the two formation energies are equal. With $g_q(0)$ denoting the value at $E_F=0$, the condition $g_q(0)+q\varepsilon=g_{q'}(0)+q'\varepsilon$ gives

$$
\varepsilon(q/q')=\frac{g_q(0)-g_{q'}(0)}{q'-q}. \tag{11}
$$

Equal populations require equal weights, including multiplicities. Taking logarithms of $w_qe^{-g_q/kT}=w_{q'}e^{-g_{q'}/kT}$,

$$
(q-q')E_F=kT\ln\frac{w_q}{w_{q'}}-g_q(0)+g_{q'}(0).
$$

Division by $q-q'$ and use of equation (11) give

$$
E_F^{\rm equal}=\varepsilon(q/q')+\frac{kT}{q-q'}\ln\frac{w_q}{w_{q'}}. \tag{12}
$$

For charges that differ by one, a multiplicity ratio of 2 at $kT=0.19$ eV gives a shift of 0.13 eV.

## The dilute limit

Equation (6) can be rearranged to $a_i/x_i=1+A$, so the relative error of the independent formula is

$$
\frac{a_i-x_i}{x_i}=A . \tag{13}
$$

The error, relative to the true $x_i$, is the same for every species. A vacancy present at one site in $10^{10}$ is still overestimated by 10% if a common impurity makes $A=0.1$. The test of diluteness is therefore $A\ll1$, not $a_i\ll1$ for the species of interest. When it holds,

$$
x_i=a_i(1-A+\cdots)\approx\sum_q w_{iq}e^{-g_{iq}/kT}. \tag{14}
$$

These are the Boltzmann concentrations. They are independent at a given $E_F$. If charge neutrality determines $E_F$, adding a donor raises it and changes every charged species through equation (10), even when almost all sites are free.

In the opposite limit one weight $a_k$ is much larger than one and than all the others. Then $x_k\to1$ and $x_i\to a_i/a_k$: the dominant impurity has taken the role of host.

## Impurity contents that are fixed

Impurities may be unable to enter or leave the crystal while vacancies still equilibrate. Let the impurities occupy a fixed fraction $X$. The other $N(1-X)$ sites hold either a host atom, with weight 1, or a vacancy, with weight $a_V$. Hence

$$
x_V=(1-X)\frac{a_V}{1+a_V}. \tag{15}
$$

Impurity weights no longer appear, because the impurity potentials are no longer set from outside. For $a_V\ll1$, blocking reduces the vacancy concentration by the factor $1-X$, at given $E_F$ and $\mu_h$. If an elemental crystal can create sites, $\mu_h$ itself falls, as the next section shows, and this cancels the reduction.

## When the crystal can create sites

Equation (6) holds for the actual value of $\mu_h$. In an elemental crystal that value depends on the defects. Surfaces and dislocations can add sites, so a host atom displaced by a defect may join the crystal elsewhere. The conserved quantity is then the number of host atoms $N_h$, while $N=N_h+\sum_in_i$ can grow.

Let $g_0$ be the free energy per atom of the perfect crystal, and let $a_i^0$ be the weight (3) evaluated at $\mu_h=g_0$. After subtraction of the impurity and electron reservoir terms, the free energy is

$$
F=N_hg_0-kT\sum_in_i\ln a_i^0
-kT\ln\frac{N!}{N_h!\prod_in_i!}. \tag{16}
$$

Now $n_i$ changes $N$ but not $N_h$. Stationarity gives

$$
-\ln a_i^0-\ln N+\ln n_i=0
\quad\Rightarrow\quad x_i=\frac{n_i}{N}=a_i^0 . \tag{17}
$$

The denominator is absent without any dilute approximation. The host potential shows why:

$$
\mu_h=\frac{\partial F}{\partial N_h}
=g_0-kT(\ln N-\ln N_h)=g_0+kT\ln x_h . \tag{18}
$$

Defects lower $\mu_h$. By equation (2) this raises every weight to $a_i=a_i^0/x_h$, and then $x_i=x_ha_i=a_i^0$, in agreement with equation (6). The solution needs $\sum_ia_i^0<1$; otherwise no positive host fraction remains.

A search over integer defect numbers with 2000 host atoms and weights 0.1 and 0.2 found fractions of 0.0998 and 0.1999, as equation (17) requires to within the rounding to integers. Putting the same weights into equation (6) would give 0.077 and 0.154, because it would ignore the shift of $\mu_h$.

The argument carries over to one sublattice of a binary compound if the potential $\mu_B$ of the other element is pinned and its sublattice is practically full. Each new site then brings one B atom, and $g_0$ is replaced by the free energy per formula unit minus $\mu_B$. If instead the potential of the host element itself is pinned, equation (6) applies with that value, and $\mu_B$ adjusts.

## What interactions change

Site blocking is a correction of relative order $A$, and interactions between neighbours enter at the same order. Take one species with weight $a$, $z$ neighbours per site and an energy $v$ for each neighbouring pair. Define $f=e^{-v/kT}-1$. There are $N(N-1)/2$ pairs of sites, of which $zN/2$ are neighbours, so

$$
\frac{\Xi}{\Xi_0}=1+Na+a^2\left[\frac{N(N-1)}2+\frac{zN}{2}f\right]+\cdots . \tag{19}
$$

In the logarithm, the term $-(Na)^2/2$ cancels the part proportional to $N^2$:

$$
\ln\frac{\Xi}{\Xi_0}=N\left[a+\frac{a^2}{2}(-1+zf)\right]+O(a^3). \tag{20}
$$

Applying $a\,\partial/\partial a$ and dividing by $N$,

$$
x=a-a^2+zfa^2+O(a^3). \tag{21}
$$

The term $-a^2$ is site blocking. With many neighbours, $zf$ can exceed one in magnitude, and the interaction then outweighs blocking.

For charged defects, linear screening gives an estimate. A charge $Q=qe$ gathers a cloud of density $-Qe^{-r/\lambda}/(4\pi\lambda^2r)$, whose potential at the defect is

$$
\phi=-\frac{Q}{4\pi\epsilon\lambda^2}\int_0^\infty e^{-r/\lambda}dr
=-\frac{Q}{4\pi\epsilon\lambda}. \tag{22}
$$

Here $\epsilon$ is the permittivity of the crystal and $\lambda=\sqrt{\epsilon kT/(e^2\sum q^2c)}$, where the sum covers all mobile charges with concentrations $c$. Building up the charge from zero introduces a factor $\tfrac12$, since $\phi$ grows in proportion to it:

$$
\Delta g=-\frac{q^2e^2}{8\pi\epsilon\lambda}. \tag{23}
$$

## Example: the silicon sublattice of 4H-SiC

The sublattice holds vacancies, Ge, Al and P at 2200 K, where $kT=0.1896$ eV. Silicon vapour is taken to pin $\mu_{\rm Si}$, so equation (6) applies. The hexagonal cell contains four silicon sites. With the model inputs $a=0.308$ nm and $c=1.008$ nm, their density is

$$
\frac{4}{(\sqrt3/2)a^2c}=4.83\times10^{22}\ \text{cm}^{-3}.
$$

Ionized nitrogen on the carbon sublattice, $10^{19}$ cm$^{-3}$, sets the Fermi level. With the band densities of states in the numerical output, neutrality between electrons, holes and nitrogen gives $n=1.005\times10^{19}$ cm$^{-3}$ and

$$
E_F=2.40-0.1896\ln\frac{3.367\times10^{20}}{1.005\times10^{19}}
=1.734\ \text{eV}.
$$

For neutral germanium with $g=1.20$ eV,

$$
a_{\rm Ge}=e^{-1.20/0.1896}=1.78\times10^{-3},
$$

or $8.6\times10^{19}$ cm$^{-3}$. Aluminium reaches $1.1\times10^{17}$, phosphorus $2.4\times10^{17}$ and vacancies $1.4\times10^{13}$ cm$^{-3}$.

The vacancy levels (11) lie at 1.2 eV for $(0/-)$ and 2.0 eV for $(-/2-)$. With multiplicities 3, 4 and 3, equation (12) moves the points of equal population to 1.15 and 2.05 eV. The Fermi level lies between them, and 81% of the vacancies are singly negative.

The sum of weights is $A=1.79\times10^{-3}$, almost all of it from germanium. Independent Boltzmann factors therefore overestimate every concentration by 0.18%. Lowering the germanium formation energy, with $E_F$ and $\mu_{\rm Si}$ held fixed, shows where they fail. At 0.4 eV the weight is 0.121 but the site fraction is 0.108, a 12% overestimate. At zero formation energy the weight is 1 and the fraction 0.5, and the vacancy concentration has fallen to half its initial value.

The Fermi level couples the species far more strongly. Doubling the concentration of ionized nitrogen multiplies the vacancies by 2.25 and aluminium by 1.99, multiplies phosphorus by 0.55, and leaves germanium unchanged to the digits printed. A singly negative species follows the electron density and a doubly negative one its square; the vacancy is mostly singly negative, and its doubly negative share (15%) outweighs its neutral share (4%), so its factor lies somewhat above 2. Phosphorus falls by slightly less than half because part of it is neutral.

## Comparison with real material

The lattice constants are model inputs, meant to represent 4H-SiC to about two figures; the masses and permittivity are rough typical values. The gap of 2.4 eV is a rough allowance for its narrowing from about 3.2 eV at room temperature. Temperatures above 2000 K and nitrogen near $10^{19}$ cm$^{-3}$ are in the range of bulk growth of conducting crystals. The formation energies are round model parameters, so the concentrations are not predictions of solubility. If graphite pins the carbon potential instead of vapour pinning silicon, equation (17) replaces equation (6); for equal starting weights the change is 0.18% with a full carbon sublattice, and 0.22% once the nitrogen and the free electrons, which also gain entropy from added sites, are counted.

The assumption that charged defects do not interact is clearly broken. If the nitrogen ions are counted as mobile along with the carriers, $\lambda=2.2$ nm. Equation (23) then lowers a singly charged defect by 0.03 eV and a doubly charged one by 0.13 eV, raising their weights by factors of 1.2 and 2.0 at fixed $E_F$. In the example neutrality sets $E_F$, and the same screening of the carriers lowers it by about 0.03 eV; the net factors are then about 1.0 for $q=-1$ and 1.4 for $q=-2$ and $q=+1$. With the carriers alone, $\lambda=3.2$ nm and the shifts are 0.02 and 0.09 eV. A sphere of radius $\lambda$ contains only about one mobile charge, so linear screening gives a size here, not a correction to apply. An assumed repulsion of 0.1 eV between germanium atoms on 12 neighbouring sites lowers their concentration by 0.9%, five times the blocking effect.

Other omissions also exceed blocking. Including the net charge of the silicon sublattice and carrier degeneracy raises $E_F$ by 4 meV and the vacancy concentration by 2.3%. The rough band inputs matter more: a 10% larger electron mass lowers $E_F$ by 27 meV and the vacancies by 14%, an assumed second conduction minimum 0.13 eV higher with the same mass lowers them by 77 meV and 35%, and a gap of 2.3 eV by 99 meV and 43%. The hexagonal and cubic silicon sites are not equivalent; an assumed splitting of 0.1 eV about the same mean energy raises the germanium content by 3.5%. An error of 0.1 eV in a formation energy changes its weight by a factor of 1.7. Under these conditions the denominator can be left out: better formation energies, a better Fermi level and the interactions of charged defects matter more.

None of these occupations describes equilibrium at the temperature of use. With the same formation energy, germanium equilibrated at 300 K would number about 300 cm$^{-3}$. A crystal that keeps its growth content on cooling is out of equilibrium: its atomic concentrations must be held fixed, while the electrons may still redistribute among the charge states.

## Computed results

```
Enumeration: largest error in x = 6.1e-16
Free sites, weights 0.1 and 0.2: x = 0.0998, 0.1999
T = 2200 K, kT = 0.18958 eV
Lattice a = 0.308 nm, c = 1.008 nm
Si site density = 4.8302e+22 cm^-3
Gap = 2.40 eV, relative permittivity = 9.7
DOS masses: electron 0.77, hole 1.00 m_e
Nc = 3.367e+20, Nv = 4.983e+20 cm^-3
Ionized nitrogen = 1.0e+19 cm^-3
E_F above valence edge = 1.7343 eV
Electrons = 1.005e+19, holes = 5.303e+16 cm^-3
Inputs: charge, g(E_F=0) in eV, multiplicity; then g(E_F) in eV
  V  q=+0 g0=5.00 w=3 g=5.0000
  V  q=-1 g0=6.20 w=4 g=4.4657
  V  q=-2 g0=8.20 w=3 g=4.7314
  Ge q=+0 g0=1.20 w=1 g=1.2000
  Al q=+0 g0=4.00 w=4 g=4.0000
  Al q=-1 g0=4.20 w=1 g=2.4657
  P  q=+1 g0=0.60 w=1 g=2.3343
  P  q=+0 g0=2.90 w=2 g=2.9000
Species: weight a, site fraction x, concentration in cm^-3
  V  2.89560e-10 2.89043e-10 1.3961e+13
  Ge 1.78250e-03 1.77932e-03 8.5945e+19
  Al 2.24964e-06 2.24562e-06 1.0847e+17
  P  4.94768e-06 4.93884e-06 2.3856e+17
Sum of weights A = 1.78970e-03; host fraction = 0.998213
Boltzmann overestimate = 0.1790 %
Vacancy shares q=0,-1,-2: 0.0364, 0.8134, 0.1502
Ge scan: g(eV), a_Ge, x_Ge, vacancies (cm^-3)
  1.2 0.00178 0.00178 1.3961e+13
  0.8 0.01470 0.01449 1.3784e+13
  0.4 0.12125 0.10814 1.2474e+13
  0.0 1.00000 0.50000 6.9932e+12
Neglected or external effects:
  sublattice charge: E_F shift +1.958 meV, V factor 1.0116
  carrier degeneracy: E_F shift +1.990 meV, V factor 1.0118
  both: E_F shift +3.907 meV, V factor 1.0233
  Nitrogen doubled: factors V 2.2528, Ge 1.0000, Al 1.9909, P 0.5477
  Ge-Ge repulsion 0.1 eV, 12 neighbours: -0.877 % in Ge
  Screening length = 2.230 nm
  Screening, |q|=1: -0.0333 eV, factor 1.192
  Screening, |q|=2: -0.1331 eV, factor 2.018
  Two site types split by 0.1 eV: Ge factor 1.0348
  Formation energy lower by 0.1 eV: factor 1.6947
  Ge if equilibrated at 300 K, same g: 3.35e+02 cm^-3
```
